# When does the second subband of a GaAs well start to fill?

## Problem

A GaAs quantum well of width $L=10$ nm confines electrons along $z$ and leaves them free in the $xy$ plane. Treat the walls as infinitely high. Take one conduction-band valley, two spin states, and a parabolic band with the same effective mass $m$ in all directions, roughly $0.067\,m_e$. Neglect the interaction between electrons and set $T=0$.

(a) At what sheet density $n$ do electrons begin to enter the second subband?

(b) How does the answer change if the mass is changed at fixed width?

## A tempting solution

The levels of a hard-wall well, measured from its bottom, are $E_j=\hbar^2\pi^2j^2/(2mL^2)$. The second subband opens when the Fermi level $E_F$ reaches $E_2$. A two-dimensional electron gas has the constant density of states $g=m/(\pi\hbar^2)$ per unit area, so its density is $n=gE_F$. Setting $E_F=E_2$ gives

$$n=\frac{m}{\pi\hbar^2}\,\frac{4\pi^2\hbar^2}{2mL^2}=\frac{2\pi}{L^2}=6.3\times10^{12}\ \text{cm}^{-2}.$$

The mass has cancelled, and the magnitude looks reasonable.

## Where it fails

The levels, the condition $E_F=E_2$ and the value of $g$ are all correct. The fault is in $n=gE_F$. Its energy must be counted from the lowest state of the subband, whereas $E_2$ was measured from the bottom of the well.

The limit of an almost empty well exposes the error. As $n\to0$, the relation $n=gE_F$ sends the Fermi level to zero, but there are no states below $E_1$. The tempting solution has counted electrons in the empty interval between $0$ and $E_1$. The cancellation of the mass gave no warning, because $gE_1$ is independent of mass too.

## Correct solution

**Levels.** Inside the well the confined wave function obeys $-(\hbar^2/2m)\phi''=E\phi$ and vanishes at $z=0$ and $z=L$. Hence

$$\phi_j=\sqrt{\tfrac{2}{L}}\,\sin\frac{j\pi z}{L},\qquad E_j(k)=\frac{\hbar^2}{2m}\left[\left(\frac{j\pi}{L}\right)^2+k^2\right],$$

where $k$ is the in-plane wave number. The bottoms of the first two subbands are separated by

$$\Delta=E_2-E_1=(4-1)\frac{\hbar^2\pi^2}{2mL^2}=\frac{3\pi^2\hbar^2}{2mL^2}.$$

**Counting.** In a large periodic square of side $S$, each in-plane state occupies the area $(2\pi/S)^2$ in $k$ space. A filled disc of radius $k_F$ with two spins holds $2\pi k_F^2/(2\pi/S)^2=S^2k_F^2/(2\pi)$ electrons, so $n=k_F^2/(2\pi)$. The kinetic energy at the edge of the disc is $\hbar^2k_F^2/(2m)=E_F-E_1$, and therefore

$$n=\frac{m}{\pi\hbar^2}(E_F-E_1)=g\,(E_F-E_1).$$

**Threshold.** Setting $E_F=E_2$ gives

$$n_c=g\Delta=\frac{m}{\pi\hbar^2}\,\frac{3\pi^2\hbar^2}{2mL^2}=\frac{3\pi}{2L^2}.$$

For $L=10$ nm this is $0.0471\ \text{nm}^{-2}$, or $4.7\times10^{12}\ \text{cm}^{-2}$, which answers (a). The energies give the same value. With $\hbar^2/(2m_e)=0.0381$ eV nm²,

$$E_1=\frac{0.0381\,(\pi/10)^2}{0.067}\ \text{eV}=0.056\ \text{eV},\qquad \Delta=3E_1=0.168\ \text{eV},$$

and $g\Delta=(2.80\times10^{13})(0.168)\ \text{cm}^{-2}=4.7\times10^{12}\ \text{cm}^{-2}$. The tempting answer was too large by $gE_1=n_c/3$.

**Mass.** The answer to (b) is that the threshold does not change. A heavier mass shrinks the gap as $1/m$ and raises the density of states as $m$. Direct counting of in-plane states for masses of 0.030, 0.067 and $0.200\,m_e$ gives $4.71\times10^{12}\ \text{cm}^{-2}$ each time, although the gap falls from 0.376 to 0.056 eV.

**Above threshold.** Now $n_1=g(E_F-E_1)$ and $n_2=g(E_F-E_2)$. Their difference is $g\Delta=n_c$ and their sum is $n$, so $n_2=(n-n_c)/2$: half of the added electrons enter each subband. At $n=1.2\,n_c$ the second subband holds $0.1\,n_c=4.7\times10^{11}\ \text{cm}^{-2}$. This rule lasts until $E_F$ reaches $E_3$.

## What the cancellation depends on

At threshold, the highest occupied state of subband 1 has the same energy as the lowest state of subband 2. If energy depends on $|\mathbf k|$ alone and rises with it, equal energies mean equal total wave numbers:

$$k_F^2+\left(\frac{\pi}{L}\right)^2=\left(\frac{2\pi}{L}\right)^2,\qquad n_c=\frac{k_F^2}{2\pi}=\frac{3\pi}{2L^2}.$$

A parabolic band is therefore not required, provided that the walls still fix $k_z=j\pi/L$. With the non-parabolic form $E(1+\alpha E)=\hbar^2k^2/(2m)$ and a rough $\alpha=0.6\ \text{eV}^{-1}$, the gap drops to 0.146 eV while the threshold stays the same. This relies on the band being isotropic. The real GaAs band is warped at these wave numbers, and with rough values of its cubic $k^4$ term the hard-wall threshold of a [001] well rises by roughly 9%.

The value $3\pi/(2L^2)$ does depend on how the in-plane mass compares with the mass along $z$. If the mass is $m_p$ in the plane and $m_z$ along $z$, then $g\propto m_p$ and $\Delta\propto1/m_z$. With $g_v$ valleys that have the same $m_p$, the same $m_z$ and hence the same levels in the well, $g$ is also multiplied by $g_v$, and

$$n_c=g_v\,\frac{m_p}{m_z}\,\frac{3\pi}{2L^2}.$$

Only the ratio of the masses matters: scaling both by the same factor leaves the threshold unchanged, while changing one alone shifts it. For one valley with $m_p=0.1\,m_e$ and $m_z=0.2\,m_e$, counting gives $2.36\times10^{12}\ \text{cm}^{-2}$, half the isotropic value.

## Finite barriers

Let the barrier height be $V$, with equal mass inside and outside, and put $z=0$ at the centre of the well. The even state is $\cos kz$ inside, with $k$ now the wave number along $z$, and decays as $e^{-\kappa|z|}$ outside, where $\kappa^2=2mV/\hbar^2-k^2$. Continuity of $\phi'/\phi$ at $z=L/2$ gives $k\tan(kL/2)=\kappa$. The odd state, $\sin kz$ inside, gives $-k\cot(kL/2)=\kappa$. Multiplying by $L/2$ and writing $x=kL/2$,

$$x\tan x=\sqrt{x_0^2-x^2},\qquad -x\cot x=\sqrt{x_0^2-x^2},\qquad x_0^2=\frac{mVL^2}{2\hbar^2}.$$

An odd root exists only if $x_0>\pi/2$; a narrower or shallower well has no second bound subband. If $x_1$ and $x_2$ are the lowest even and odd roots, then $E_j=V(x_j/x_0)^2=2\hbar^2x_j^2/(mL^2)$, and

$$n_c=g(E_2-E_1)=\frac{2}{\pi L^2}\left(x_2^2-x_1^2\right).$$

For $x_0\to\infty$ the roots tend to $\pi/2$ and $\pi$, and the hard-wall result returns. At finite $x_0$ they depend on $m$ through $x_0$, so the cancellation is lost.

A rough AlGaAs barrier of 0.25 eV gives $E_1=0.033$ eV and $E_2=0.126$ eV. The threshold is $(2.80\times10^{13})(0.0931)\ \text{cm}^{-2}=2.6\times10^{12}\ \text{cm}^{-2}$, which is 55% of the hard-wall value. Doubling the mass at fixed $V$ and $L$ raises it to $3.1\times10^{12}\ \text{cm}^{-2}$.

## Interactions

Return to hard walls, and let equal layers of positive donors lie outside the well on both sides. Their fields cancel inside it. Let $\varepsilon$ be the permittivity, taken as uniform. The potential energy $U$ of an electron in the field of the first-subband charge obeys $U''=-e^2n\phi_1^2/\varepsilon$. With $u=z/L$, $z$ again measured from one wall, and $K=e^2nL/\varepsilon$, this becomes $d^2U/du^2=-K(1-\cos2\pi u)$. Its symmetric solution, up to a constant, is

$$U=K\left[\frac u2-\frac{u^2}{2}-\frac{\cos2\pi u}{4\pi^2}\right].$$

Since $L(\phi_2^2-\phi_1^2)=\cos2\pi u-\cos4\pi u$, the first-order change of the gap is

$$\delta\Delta=\int_0^1U\,(\cos2\pi u-\cos4\pi u)\,du.$$

The term in $u$ integrates to zero. For the quadratic term, $\int_0^1u^2\cos(2\pi pu)\,du=1/(2\pi^2p^2)$ for integer $p\ge1$. For the last term, $\int_0^1\cos^2(2\pi u)\,du=1/2$. Thus

$$\delta\Delta=K\left[-\frac12\left(\frac1{2\pi^2}-\frac1{8\pi^2}\right)-\frac1{8\pi^2}\right]=-\frac{5K}{16\pi^2}.$$

The sign is negative because $U$ is highest at the centre, where $\phi_1^2$ peaks and $\phi_2^2$ vanishes. For a relative permittivity of 12.9, the shift at $n_c$ is $-21$ meV. It is proportional to $n$, so the threshold condition $n=g(\Delta+\delta\Delta)$ gives

$$n=\frac{n_c}{1+5ge^2L/(16\pi^2\varepsilon)}=\frac{4.71\times10^{12}}{1+20.9/168.4}\ \text{cm}^{-2}=4.2\times10^{12}\ \text{cm}^{-2}.$$

A self-consistent solution of the wave equation with this electrostatic potential also gives $4.2\times10^{12}\ \text{cm}^{-2}$. The factor $g$ in the denominator contains the mass, so independence of mass does require interactions to be neglected.

Exchange acts the other way. For in-plane wave number $q$, the Coulomb energy $v$ of two electrons at heights $z$ and $z'$ satisfies $v''-q^2v=-(e^2/\varepsilon)\delta(z-z')$, so $v=e^2e^{-q|z-z'|}/(2\varepsilon q)$. In the Hartree–Fock approximation, an electron in subband $j$ with in-plane wave vector $\mathbf k$ gains the energy

$$\Sigma_j(\mathbf k)=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{e^2}{2\varepsilon q}F_j(q),\qquad q=|\mathbf k-\mathbf k'|,$$

$$F_j(q)=\int_0^L\!\!\int_0^L\phi_j(z)\phi_1(z)\,e^{-q|z-z'|}\,\phi_j(z')\phi_1(z')\,dz\,dz'.$$

The integral covers occupied states of the same spin. At $n_c$ it gives $-21$ meV for subband 1 at $k_F$ and $-8$ meV for subband 2 at $k=0$. The first subband is lowered more, which widens the relevant energy difference by 13.5 meV. With both first-order shifts, the threshold for a single electron to enter the empty second subband is about $4.5\times10^{12}\ \text{cm}^{-2}$. Exchange among electrons already in that subband is not included. Screening of the exchange and other correlation effects are left out.

## Temperature

At $T>0$ the Fermi function, integrated over a constant density of states, gives $n_j=gk_BT\ln[1+e^{(\mu-E_j)/k_BT}]$, where $\mu$ is the chemical potential. Hold the density at the hard-wall $n_c$ and write $y=(\mu-E_2)/k_BT$. If $k_BT\ll\Delta$, then $n_1\approx g(\mu-E_1)=n_c+gk_BTy$. The condition $n_1+n_2=n_c$ becomes

$$y+\ln(1+e^y)=0,\qquad e^y(1+e^y)=1,\qquad e^y=\frac{\sqrt5-1}{2}.$$

The share of electrons in the second subband is therefore

$$\frac{n_2}{n_c}=\frac{k_BT}{\Delta}\ln\frac{1+\sqrt5}{2}=\frac{25.9}{168.4}\times0.481=7.4\%$$

at 300 K. The sharp onset has become a gradual one.

## The model and a real GaAs well

The hard-wall Fermi level at threshold is 0.22 eV, close to the top of a 0.25 eV barrier, so the assumption of impenetrable walls is poor here. Among the threshold shifts estimated above for the GaAs well, the finite barrier gives the largest, a reduction of about 45%. The separate shifts should not simply be added, since a wave function that spreads into the barriers also changes the interaction terms. A density of $4.7\times10^{12}\ \text{cm}^{-2}$ is also high for a modulation-doped GaAs well, where a few $10^{11}\ \text{cm}^{-2}$ is a rough typical figure. The finite-barrier estimate also takes the barriers as flat, whereas the field of the donors tilts them. Near that threshold, with donor layers 10 nm from the well, the barrier edge at the donors falls below the Fermi level and electrons would collect there instead of filling the second subband of the well. The bulk edge of the L valleys, roughly 0.29 eV above the $\Gamma$ edge, lies 65 meV above the hard-wall Fermi level. The walls confine L electrons too. In a [001] well their confinement mass is roughly $0.11\,m_e$, which adds about 34 meV, so the lowest L subband lies about 100 meV above the Fermi level and is empty at $T=0$. At 300 K that distance is a little under $4\,k_BT$, but the four heavy valleys have a large density of states. They would take roughly 3% of the electrons and lower the 7.4% to about 6.5%. This occupation has not been included above. Non-parabolicity acts the other way: with $\alpha=0.6\ \text{eV}^{-1}$ and hard walls, the share without L valleys is about 9%. The numerical output below lists the values used.

## Computed results

```
Well width: 10 nm
Mass (rough GaAs value): 0.067 m_e
Relative permittivity (rough): 12.9
Barrier height (rough): 0.25 eV
Non-parabolicity (rough): 0.6 1/eV
L valley above Gamma edge (rough): 0.29 eV
hbar^2/(2 m_e): 0.0381 eV nm^2
Hard-wall E1: 0.05612 eV
Hard-wall E2 = Fermi level at threshold: 0.2245 eV
Hard-wall gap E2-E1: 0.1684 eV
Density of states g, per eV: 2.799e+13 cm^-2
Fermi wave number at threshold: 0.5441 1/nm
Threshold from formula: 4.712e+12 cm^-2
Mass 0.030 m_e: gap 0.3760 eV, g 1.253e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Mass 0.067 m_e: gap 0.1684 eV, g 2.799e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Mass 0.200 m_e: gap 0.0564 eV, g 8.355e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Counted, in-plane mass 0.1, confinement mass 0.2 m_e: 2.356e+12 cm^-2
Second-subband density at 0.99 n_c: 0.000e+00 cm^-2
Second-subband density at 1.20 n_c: 4.710e+11 cm^-2
Non-parabolic gap: 0.146 eV
Non-parabolic threshold: 4.712e+12 cm^-2
Finite-barrier E1: 0.03277 eV
Finite-barrier E2: 0.1259 eV
Finite-barrier gap: 0.09312 eV
Finite-barrier threshold: 2.606e+12 cm^-2
Finite-barrier threshold / hard-wall threshold: 0.553
Finite-barrier threshold, doubled mass: 3.120e+12 cm^-2
Hartree gap shift at n_c: -20.9 meV
Threshold with first-order Hartree: 4.191e+12 cm^-2
Threshold with self-consistent Hartree: 4.214e+12 cm^-2
Exchange energy, subband 1 at k_F: -21.4 meV
Exchange energy, subband 2 at k=0: -7.86 meV
Net exchange shift at n_c: 13.5 meV
Threshold with first-order Hartree and exchange: 4.527e+12 cm^-2
Field at well edge for symmetric doping: 0.331 MV/cm
Temperature of use: 300 K
Thermal energy kT: 25.9 meV
Second-subband share at n_c and 300 K: 7.38 percent
Same share from the closed form: 7.39 percent
L valley edge minus Fermi level at 0 K: 65.5 meV
The same distance in units of kT: 2.53
```
